# Unfolding by glide and screw symmetry

A (6,5) carbon nanotube has a long translational cell. A screw operation reduces its band problem to two atoms. The same idea, with a glide, unfolds a square net of Fe sites. Cover the lines below each **Predict** prompt before reading on.

## Setting and claim

Let $H$ be a spinless one-electron Hamiltonian with real matrix elements in orthonormal real orbitals.

Take a honeycomb sheet with $\mathbf a_1\cdot\mathbf a_2=a^2/2$, $|\mathbf a_1|=|\mathbf a_2|=a$, rolled so that $\mathbf C=6\mathbf a_1+5\mathbf a_2$ closes on itself. Let $\mathbf g=\mathbf a_1+\mathbf a_2$. For integers $l_1,l_2$,

$$l_1\mathbf a_1+l_2\mathbf a_2=s\,\mathbf g+(l_1-l_2)\mathbf C,\qquad s=6l_2-5l_1 .$$

On the tube $\mathbf C$ is the identity, so steps of $\mathbf g$ reach every lattice point, and the integer $s$ labels the two-atom cells. A step of $\mathbf g$ is a rotation plus a rise: a screw.

**Predict:** how many steps make a pure axial translation?

A vector is perpendicular to $\mathbf C$ when $p\,l_1+q\,l_2=0$, with $p=2\cdot6+5=$ 17.0 and $q=6+2\cdot5=$ 16.0. These are consecutive integers, hence coprime, so the shortest solution is $\mathbf T=-q\mathbf a_1+p\mathbf a_2$. Its label is $N=6p+5q=$ 182. The translational cell therefore holds $2N=$ 364 atoms, and each step turns the tube by 65.3 degrees.

Let $S$ act on amplitudes by $(Sc)_s=c_{s+1}$, each $c_s$ having an A and a B component. Then $S^N=T$, the axial translation. Write the eigenvalues of $S$ and $T$ as $e^{i\kappa}$ and $e^{iK}$.

**Claim.**

1. $H$ is block diagonal in $\kappa$, and $K=N\kappa$ modulo $2\pi$. The phase $N\kappa$ per translational cell runs over $2\pi N$ instead of $2\pi$: the zone is $N$ times larger.
2. On the Fe net defined below, orbitals even and odd under $z$ reflection carry physical momenta differing by $\mathbf Q=(\pi,\pi)$ in a state of given $\boldsymbol\kappa$.
3. Bands stick in pairs on the folded boundary: at $K=\pi$ for real $H$ and even $N$, and along the whole boundary of the net when it has both diagonal mirrors.

**The Fe net.** Sites sit at integer $\mathbf r=(x,y)$. Ligands sit alternately above and below the centres of the squares. A shift by one site exchanges "above" and "below", so it is a symmetry when combined with the reflection $z\to-z$. These two glides are $S_x$ and $S_y$.

## Route A: commuting operators

Close the tube into a ring of $L$ translational cells, so that $S^{NL}=1$. The screw maps the tube onto itself, so $HS=SH$. Take $S\psi=e^{i\kappa}\psi$ and $S\psi'=e^{i\kappa'}\psi'$.

**Predict:** what happens to $\langle\psi'|H|\psi\rangle$?

Since $S$ is unitary, $\langle\psi'|S=e^{i\kappa'}\langle\psi'|$. Evaluating $\langle\psi'|(HS-SH)|\psi\rangle=0$ gives

$$\left(e^{i\kappa}-e^{i\kappa'}\right)\langle\psi'|H|\psi\rangle=0 .$$

Elements between different eigenvalues vanish. The eigenvalue equation gives $c_s=e^{i\kappa s}c_0$, with two free components in $c_0$, so each block is $2\times2$. The relation $S^N=T$ gives $K=N\kappa$, so $N$ blocks share each $K$.

**The tube's block.** As a model, join nearest neighbours by $-t$ with an assumed $t=$ 2.7 eV. An A atom at $\mathbf R$ neighbours the B atoms of cells $\mathbf R$, $\mathbf R-\mathbf a_1$ and $\mathbf R-\mathbf a_2$, which have labels $s$, $s+5$ and $s-6$. Hence

$$h(\kappa)=-t\begin{pmatrix}0&f\\f^*&0\end{pmatrix},\qquad f=1+e^{5i\kappa}+e^{-6i\kappa},$$

$$E=\pm t\sqrt{3+2\cos5\kappa+2\cos6\kappa+2\cos11\kappa}.$$

**Sticking on the tube.** $H$ and $S$ are real, so $\psi^*$ has the energy of $\psi$ and the label $-\kappa$. At $K=\pi$ both labels fold to the same $K$. They coincide only for $\kappa=0$ or $\pi$, and for even $N$ these fold to $K=0$. Every level at $K=\pi$ therefore has a partner.

**The net.** Let orbital $\alpha$ have $z$ parity $P_\alpha=\pm1$. The glides act as $(S_xc)_\alpha(x,y)=P_\alpha c_\alpha(x+1,y)$, and likewise for $S_y$. They commute with each other and with $H$, so the argument above gives blocks labelled by $\boldsymbol\kappa=(\kappa_x,\kappa_y)$.

**Predict:** which plane wave does an odd orbital carry?

Solving the two eigenvalue equations gives

$$c_{\rm even}\propto e^{i\boldsymbol\kappa\cdot\mathbf r},\qquad c_{\rm odd}\propto(-1)^{x+y}e^{i\boldsymbol\kappa\cdot\mathbf r}=e^{i(\boldsymbol\kappa+\mathbf Q)\cdot\mathbf r}.$$

The pure translations are generated by $S_xS_y$ and $S_xS_y^{-1}$, with phases $\kappa_x\pm\kappa_y$. Modulo $2\pi$, these agree for $\boldsymbol\kappa$ and $\boldsymbol\kappa+\mathbf Q$. Two blocks share each folded momentum, so the zone doubles.

Its folded boundary is $|\kappa_x|+|\kappa_y|=\pi$. The mirror $(x,y)\to(-y,-x)$ commutes with $z$ reflection and sends $\boldsymbol\kappa$ to $(-\kappa_y,-\kappa_x)$. On the edge $\kappa_x+\kappa_y=\pi$ this equals $\boldsymbol\kappa-\mathbf Q$. The blocks $\boldsymbol\kappa$ and $\boldsymbol\kappa-\mathbf Q$ thus have equal energies and the same folded momentum: the bands stick. The opposite edge follows in the same way, and the mirror $(x,y)\to(y,x)$ serves the other two.

## Route B: transform the folded matrix

Now start from the large cell and multiply matrices, without using a commutator. Let $h_d$ be the $2\times2$ hopping matrix to a cell $d$ steps away, so that $(Hc)_s=\sum_dh_dc_{s+d}$. With $c_{r+Nl}=e^{iKl}c_r$, the folded matrix for $r,r'=0,\dots,N-1$ is

$$[H_K]_{rr'}=\sum_l h_{r'-r+Nl}\,e^{iKl}.$$

**Predict:** which phases remove the coupling between the $N$ cells?

Try $V_{rj}=e^{i\kappa_jr}/\sqrt N$ with $\kappa_j=(K+2\pi j)/N$ and $j=0,\dots,N-1$. Because $e^{iKl}=e^{i\kappa_jNl}$, the sums over $r'$ and $l$ merge into one sum over $d=r'-r+Nl$:

$$\sum_{r'}[H_K]_{rr'}V_{r'j}=V_{rj}\,h(\kappa_j),\qquad h(\kappa)=\sum_dh_de^{i\kappa d}.$$

The geometric sum $\frac1N\sum_re^{2\pi i(j-j')r/N}=\delta_{jj'}$ makes $V$ unitary. Thus $V^\dagger H_KV$ consists of the blocks $h(\kappa_0),\dots,h(\kappa_{N-1})$. For the nearest-neighbour tube, the sum over $d$ gives the $2\times2$ matrix found in Route A.

**Sticking on the tube.** Real $h_d$ give $h(-\kappa)=h(\kappa)^*$, with the same real eigenvalues. At $K=\pi$, $\kappa_{N-1-j}=2\pi-\kappa_j$. For even $N$ no $j$ equals $N-1-j$, so all blocks pair. In the model, the smallest positive energy at $K=\pi$ is 0.656 eV. It belongs to $j=10$ and its partner $j=$ 171.

**The net, from physical plane waves.** A one-site shift turns the surroundings into their $z$ image. Even–even and odd–odd hoppings stay the same, while even–odd hoppings change sign. The latter have the form $(-1)^{x+y}g_{\mathbf d}$ for displacement $\mathbf d$.

**Predict:** to which even wave does an odd wave of momentum $\mathbf k$ couple?

$$\sum_{\mathbf d}(-1)^{x+y}g_{\mathbf d}\,e^{i\mathbf k\cdot(\mathbf r+\mathbf d)}=\Big(\sum_{\mathbf d}g_{\mathbf d}e^{i\mathbf k\cdot\mathbf d}\Big)e^{i(\mathbf k+\mathbf Q)\cdot\mathbf r}.$$

Since $2\mathbf Q$ is equivalent to zero, even waves at $\boldsymbol\kappa$ and odd waves at $\boldsymbol\kappa+\mathbf Q$ form a closed block. This is the stated momentum offset.

To see the sticking, take a model with one even $s$-like and one odd $p_z$-like orbital per site. Nearest neighbours of equal parity hop with $-t_e$ and $-t_o$, and the odd orbital has site energy $\Delta$. Even–odd hopping acts along the diagonals of the squares: $v$ past an upper ligand, $-v$ past a lower one. From the site at the origin, let the ligands along $\pm(1,1)$ be upper and those along $\pm(1,-1)$ lower. Then

$$h(\boldsymbol\kappa)=\begin{pmatrix}-2t_eu&w\\w&\Delta+2t_ou\end{pmatrix},$$

$$u=\cos\kappa_x+\cos\kappa_y,$$

$$w=2v[\cos(\kappa_x+\kappa_y)-\cos(\kappa_x-\kappa_y)]=-4v\sin\kappa_x\sin\kappa_y .$$

The shift $\boldsymbol\kappa\to\boldsymbol\kappa+\mathbf Q$ reverses $u$ and keeps $w$. On the folded boundary $u=0$, so the two blocks are identical and both bands stick in pairs.

## What each route assumes

**Route A** assumes:

- unitary symmetries that commute with $H$ and with one another, and $S^N=T$ for the screw;
- for sticking on the tube, a real $H$ and even $N$;
- for sticking on the net, both diagonal mirrors.

Its block structure needs no particular hopping range.

**Route B** assumes:

- hopping matrices that depend on the step difference $d$ alone and have finite range, which makes the sums finite;
- for sticking on the tube, real $h_d$ and even $N$;
- for the net's momentum offset, the sign rule for even–odd hopping;
- for sticking on the net, the two-orbital model.

Both routes omit spin. The energy in eV also rests on equal nearest-neighbour hoppings and the assumed $t$.